\section*{Maximum-entropy ring statistics and Lemaître's law for two-dimensional silica}

Let one layer of a silica bilayer be represented by its silicon atoms, with two atoms joined when they share an oxygen. Each silicon has three such neighbours within the layer, so the atoms form a planar three-coordinated net. The size $n\ge 3$ of a ring is its number of silicon atoms, $p_n$ is the fraction of rings of size $n$, and $\langle f\rangle=\sum_n p_n f(n)$ is an average over rings. The quantities to be related are the hexagon fraction $p_6$ and the variance $\mu_2=\langle (n-6)^2\rangle$. Logarithms are natural, and ring statistics are dimensionless.

The mean size is fixed by topology. Take a periodic net with $V$ atoms, $E$ links and $F$ rings, for which Euler's relation reads $V-E+F=0$. If the mean coordination is $c$, then $cV=2E$, because each link has two ends. Each link also borders two rings, so $\langle n\rangle F=2E$. Hence $F=E-V=E(1-2/c)$ and
\begin{equation}
\langle n\rangle=\frac{2E}{F}=\frac{2c}{c-2},
\label{euler}
\end{equation}
which is six for $c=3$.

The third constraint, after normalisation and mean size, is a fixed value of $q=\langle 1/n\rangle$. Its geometrical meaning follows from the angle sum $(n-2)\pi$ of a simple polygon with straight sides. The mean interior angle of one ring is $\pi(1-2/n)$, and its average over rings, each ring counted once, is $\pi(1-2q)$. If instead each corner is counted once, ring $n$ receives weight $n/6$ and the average is $\pi\langle n-2\rangle/6=2\pi/3$ whatever the distribution. Only the first average carries information. With $\langle n\rangle=6$,
\begin{equation}
\frac1{36}\left\langle\frac{(n-6)^2}{n}\right\rangle
=\frac{\langle n\rangle-12+36q}{36}=q-\frac16 ,
\label{spread}
\end{equation}
so fixing $q$ fixes a weighted spread of ring sizes. That $q$ is the appropriate extra constraint is an assumption of the model; topology does not supply it.

Now maximise $S=-\sum_n p_n\ln p_n$, which gives every ring size the same prior weight. With multipliers $\alpha$, $\lambda_1$ and $\lambda_2$ for the three constraints, stationarity with respect to $p_n$ requires
\begin{equation}
-\ln p_n-1-\alpha-\lambda_1 n-\frac{\lambda_2}{n}=0,
\qquad
p_n=\frac{1}{Z}\,e^{-\lambda_1 n-\lambda_2/n},
\label{law}
\end{equation}
where $Z=e^{1+\alpha}$ normalises the distribution. To see that this is the maximum, let $r_n$ be any other distribution obeying the same constraints. Since $\ln p_n$ is a combination of $1$, $n$ and $1/n$, its average is the same over $r$ as over $p$, and
\begin{equation}
S(p)-S(r)=-\sum_n r_n\ln p_n+\sum_n r_n\ln r_n
=\sum_n r_n\ln\frac{r_n}{p_n}\ge 0 .
\end{equation}
The last sum is a relative entropy, which vanishes only for $r=p$.

The form of the law can be tested without knowing $\lambda_1$ or $Z$. Both drop out of the second difference of $\ln p_n$, which leaves
\begin{equation}
\ln\frac{p_{n+1}p_{n-1}}{p_n^2}
=-\lambda_2\left(\frac1{n+1}+\frac1{n-1}-\frac2n\right)
=-\frac{2\lambda_2}{n(n^2-1)} .
\label{second}
\end{equation}
As a test, entropy was maximised directly on sizes 3 to 10, starting from the fractions $0.03,0.12,0.25,0.29,0.15,0.08,0.05,0.03$, whose mean is six and whose $q$ was held fixed. The entropy rose from 1.80680 to 1.81754, and the six second differences all gave $\lambda_2=35.46228$.

We take $\lambda_2\ge0$. For given $\lambda_2$, the derivative of $\langle n\rangle$ with respect to $\lambda_1$ is minus the variance. The mean therefore falls steadily from infinity, as $\lambda_1\to0^+$, to three, as $\lambda_1\to\infty$, and takes the value six once. This leaves a one-parameter family labelled by $\lambda_2$. Let a prime denote $d/d\lambda_2$ along it. Differentiating (\ref{law}) and its normalisation gives
\begin{equation}
(\ln p_n)'=-\lambda_1'(n-6)-\left(\frac1n-q\right),
\qquad
(\ln p_6)'=q-\frac16>0 .
\label{slope}
\end{equation}
The sign follows from (\ref{spread}). The hexagon fraction thus increases with $\lambda_2$ and can itself serve as the label.

For any function $f(n)$, multiplying the first part of (\ref{slope}) by $p_nf$ and summing gives $\langle f\rangle'=-\lambda_1'\,\mathrm{Cov}(f,n)-\mathrm{Cov}(f,1/n)$. Choosing $f=n$, whose mean is constant, yields $\lambda_1'=-\mathrm{Cov}(n,1/n)/\mu_2$. Choosing $f=n^2$ then yields $\mu_2'=-G/\mu_2$ with
\begin{equation}
G=\mu_2\,\mathrm{Cov}(n^2,1/n)-\mathrm{Cov}(n,1/n)\,\mathrm{Cov}(n^2,n).
\end{equation}
To find the sign of $G$, note that it is the determinant of the matrix $\langle u_iv_j\rangle$ with $u=(1,n,n^2)$ and $v=(1,n,1/n)$: subtracting multiples of the first row removes the means and leaves the $2\times2$ determinant of covariances. Expand each row as a sum over ring sizes, using $a$, $b$ and $c$ for the three rows. This gives $\sum p_ap_bp_c\,u_1(a)u_2(b)u_3(c)\det[v(a),v(b),v(c)]$. Averaging over the six permutations of $a,b,c$ turns the product of $u$'s into $\det[u(a),u(b),u(c)]/6$. That determinant is $D=(b-a)(c-a)(c-b)$. For $v$, taking $1/a$, $1/b$ and $1/c$ out of the rows leaves rows $(a,a^2,1)$, a cyclic reordering of $(1,a,a^2)$, so the determinant is $D/(abc)$. Therefore
\begin{equation}
G=\frac16\sum_{a,b,c}p_ap_bp_c\,\frac{D^2}{abc}>0 .
\end{equation}
Since $\mu_2$ falls while $p_6$ rises, the variance is a strictly decreasing function of the hexagon fraction. This function is the precise content of Lemaître's law within the model; the familiar formulas approximate it.

Its ends can be found directly. At $\lambda_2=0$ the distribution is geometric, $p_n=\frac14\left(\frac34\right)^{n-3}$, because a geometric ratio $r$ gives a mean excess $r/(1-r)=3$ over the smallest size. Then $p_6=27/256\simeq0.105$ and $\mu_2=r/(1-r)^2=12$. At the other end, setting $f=1/n$ gives $q'=-\mathrm{Var}(1/n)+\mathrm{Cov}(n,1/n)^2/\mu_2\le0$ by the Cauchy--Schwarz inequality. Since $\ln p_6$ cannot exceed zero, its slope $q-1/6$ has a finite integral over $\lambda_2$; being positive and non-increasing, it tends to zero. Every non-hexagon has $(n-6)^2/n\ge1/7$, so (\ref{spread}) gives $1-p_6\le252(q-1/6)\to0$. The family therefore covers $27/256\le p_6<1$.

For moderate $p_6$, complete the square in the exponent. The identity $n/36+1/n-1/3=(n-6)^2/(36n)$ turns (\ref{law}) into
\begin{equation}
p_n\propto\exp\left[-\frac{\lambda_2(n-6)^2}{36\,n}-\delta\,(n-6)\right],
\qquad \delta=\lambda_1-\frac{\lambda_2}{36}.
\label{square}
\end{equation}
Near $n=6$ the first term is $-\lambda_2(n-6)^2/216$, a Gaussian of variance $108/\lambda_2$. The denominator $n$ makes large rings less costly than small ones, and $\delta$ restores the mean to six. If the distribution is narrow compared with six but wide enough for the sum over integers to be replaced by an integral, $p_6$ is the height of a normalised Gaussian at its centre:
\begin{equation}
p_6\simeq\frac1{\sqrt{2\pi\mu_2}},\qquad
\mu_2\simeq\frac1{2\pi p_6^2}.
\label{gauss}
\end{equation}

The accuracy of (\ref{gauss}) calls for an explanation, since the distribution is visibly skewed. Treat $n$ as continuous on $(0,\infty)$; the weight below three is exponentially small for a narrow distribution. Put $n=t\sqrt{\lambda_2/\lambda_1}$ and $\omega=2\sqrt{\lambda_1\lambda_2}$. The density in $t$ is proportional to $\exp[-\frac{\omega}{2}(t+1/t)]$, and the modified Bessel functions obey $\int_0^\infty t^k e^{-\omega(t+1/t)/2}dt=2K_{k+1}(\omega)$. The mean of $t$ is thus $R=K_2/K_1$. With $K_3=K_1+4K_2/\omega$, its variance is $v=1+4R/\omega-R^2$. The derivative rules for $K_1$ and $K_2$ give $dR/d\omega=R^2-1-3R/\omega$. Inserting a series in $1/\omega$ and matching powers gives
\begin{align}
R&=1+\frac{3}{2\omega}+\frac{3}{8\omega^2}-\frac{3}{8\omega^3}+\dots,\\
v&=\frac1\omega+\frac3{\omega^2}+\frac9{8\omega^3}+\dots .
\end{align}
Let $g$ be the density of $t$ at its mean. The product of variance and squared density does not depend on the scale of $n$, so $2\pi v g^2$ is the continuous counterpart of $2\pi\mu_2p_6^2$. Using $K_1=\sqrt{\pi/2\omega}\,e^{-\omega}A$ with $A=1+3/(8\omega)-15/(128\omega^2)+\dots$,
\begin{equation}
2\pi v g^2=\frac{2\pi v\,e^{-\omega(R+1/R)}}{4K_1^2}
=\frac{\omega v}{A^2}\,e^{-\omega(R-1)^2/R}.
\end{equation}
The three contributions to its logarithm are
\begin{align}
\ln(\omega v)&=\frac3\omega-\frac{27}{8\omega^2}+\dots,\\
-\omega\frac{(R-1)^2}{R}&=-\frac9{4\omega}+\frac9{4\omega^2}+\dots,\\
-2\ln A&=-\frac3{4\omega}+\frac3{8\omega^2}+\dots .
\end{align}
The terms in $1/\omega$ cancel, and those in $1/\omega^2$ add to $-3/4$. Since $\mu_2/36=v/R^2=1/\omega$ to leading order, the continuous law is
\begin{equation}
2\pi\mu_2p_6^2=1-\frac34\left(\frac{\mu_2}{36}\right)^2+\dots .
\label{correction}
\end{equation}
In this law the effects of skewness and excess kurtosis cancel at first order in $\mu_2/36$, which is why (\ref{gauss}) remains accurate although the distribution is skewed. Direct integration at $\omega=1000$ gave the coefficient $-0.7478$, consistent with $-3/4$ plus a remainder that vanishes as $\omega$ grows.

Integer sizes add a separate correction. At $p_6=0.30$ the discrete family has $\mu_2=1.76538$, which is 0.17\% below the $1.76839$ of (\ref{gauss}); equation (\ref{correction}) predicts 0.18\%. At $p_6=0.50$ the variance is $0.63860$, now 0.31\% above the Gaussian value, whereas (\ref{correction}) allows a shift of only $-0.02$\%. The difference comes from replacing the sum by an integral, which is less accurate when few sizes are occupied. Over a grid of values from $p_6=0.30$ to $0.66$, the largest error of (\ref{gauss}), relative to the maximum-entropy variance, was 0.99\%.

When hexagons dominate, a different description is natural. Every non-hexagon contributes at least one to $(n-6)^2$, so separating that one gives an identity valid for any distribution with mean six:
\begin{equation}
\mu_2=1-p_6+\sum_{|n-6|\ge2}\left[(n-6)^2-1\right]p_n .
\label{identity}
\end{equation}
Hence $\mu_2\ge1-p_6$, with equality when only sizes 5, 6 and 7 occur. The size of the remainder follows from (\ref{second}). At leading order the mean constraint makes $p_5=p_7=xp_6$, and (\ref{second}) at $n=6$ gives $x=e^{-\lambda_2/210}$. At $n=7$ it gives $p_8p_6/p_7^2=e^{-\lambda_2/168}=x^{5/4}$, hence $p_8=p_6x^{13/4}$. In the same way $p_4=p_6x^{11/2}$ and $p_9=p_6x^{19/3}$, both smaller when $x\ll1$. Normalisation gives $x=(1-p_6)/(2p_6)$, and an eight-ring enters (\ref{identity}) with weight $4-1=3$, so
\begin{equation}
\mu_2\simeq1-p_6+3p_6\left(\frac{1-p_6}{2p_6}\right)^{13/4}.
\label{high}
\end{equation}
At $p_6=0.99$ the computed excess over $1-p_6$ and the last term of (\ref{high}) are both $1.0200\times10^{-7}$. At $p_6=0.70$, where $x\simeq0.21$ is no longer very small, (\ref{high}) gives $0.314$ against the computed $0.31336$, while $1-p_6=0.30$ is about 4\% low.

The two simple forms do not join. Their ratio is $1/[2\pi p_6^2(1-p_6)]$. The derivative of $p_6^2(1-p_6)$ is $p_6(2-3p_6)$, so this product has its maximum, $4/27$, at $p_6=2/3$. The ratio is therefore at least $27/(8\pi)\simeq1.074$, and the Gaussian curve lies above the straight line throughout. If one must switch between them, their errors are equal in size at $p_6\simeq0.704$. There the Gaussian form is about 4.1\% high and $1-p_6$ equally low, relative to the maximum-entropy variance. The corrected form (\ref{high}) serves better in this region.

For an example, take $p_6=0.45$, a projected Si--Si distance $d=0.31$ nm and a square image of side 10 nm. A regular hexagon has area $\frac{3\sqrt3}{2}d^2=0.2497$ nm$^2$, so the image holds about $100/0.2497\simeq400$ rings. Solving for the multipliers at this $p_6$ gives $\lambda_1=3.941$, $\lambda_2=133.0$ and $q=0.17030$. The ring-averaged interior angle is $180^\circ(1-2\times0.17030)=118.7^\circ$, slightly below $120^\circ$. The fractions of four- to nine-membered rings are $0.0183$, $0.275$, $0.450$, $0.207$, $0.0433$ and $0.0053$; three-rings have fraction $1.5\times10^{-5}$. Pentagons outnumber heptagons, and eight-rings outnumber four-rings. In (\ref{square}), with $\delta=0.247$ here, the linear term favours the smaller ring of each pair and the denominator $n$ favours the larger; the linear term wins for sizes 5 and 7, the denominator for sizes 4 and 8. The variance is built up as
\begin{equation}
\mu_2\simeq4(0.0183)+0.275+0.207+4(0.0433)+9(0.0053)+\dots=0.785,
\end{equation}
where the dots stand for the remaining sizes, which contribute about 0.008. Equation (\ref{gauss}) gives $1/(2\pi\times0.45^2)=0.786$, an error of 0.1\%.

The hexagon fraction does not fix the variance without a further condition. With $p_6=0.45$, mean six and sizes 4 to 9, but no entropy condition, linear programming gives a range of $\mu_2$ from 0.55 to 3.30. The lower end has only sizes 5, 6 and 7. The upper end is reached with $p_4=0.33$ and $p_9=0.22$, for which $4(0.33)+9(0.22)=3.30$. The hexagon fraction alone sets a lower bound, and the maximum-entropy hypothesis selects a value above it.

Agreement with the law, however, does not establish that hypothesis. A periodic Voronoi net of 2000 random points, which is not a silica model and was not built by maximising entropy, had $p_6=0.2955$ and $\mu_2=1.814$. The maximum-entropy family gives $1.819$ at the same $p_6$. For independent Gaussian-distributed sizes, the relative sampling error of a variance is about $\sqrt{2/2000}\simeq3\%$, so this single net does not distinguish the two values. Averages over many such nets do differ, with the Voronoi variance roughly 2 to 3\% below that of the family. Since (\ref{gauss}) holds approximately, to within a few per cent or better depending on the shape, for nearly Gaussian distributions in general, if the distribution is centred on six and wide enough for the sum to be replaced by an integral, one pair $(p_6,\mu_2)$ is weak evidence for the origin of a distribution.

The example's parameters are rough typical values for vitreous silica bilayers on metal supports, and the model's output is not a measurement of such a film. Of the neglected effects examined here, finite sampling is the largest. If rings are treated as independent, about 400 of them give standard deviations of 0.025 in $p_6$ and 0.06 in $\mu_2$, and the product $2\pi\mu_2p_6^2$ scatters by 0.09. One such image cannot resolve the 0.1\% error of (\ref{gauss}). Neighbouring rings in a real net are correlated, which alters these estimates by an amount not calculated here.

A physical assumption likely to fail is equal prior weight for all sizes, because small rings strain the Si--O--Si and O--Si--O angles. Giving three- and four-rings an illustrative prior factor of 0.1, with $p_6$ and the mean held fixed, lowers $\mu_2$ to 0.734, a change of $-6.6\%$. Restoring equal prior weights and restricting sizes to 4--9, again with $p_6$ and the mean held fixed, gives 0.779. A mean coordination of 2.99 raises the mean size to 6.04 by (\ref{euler}) and, at fixed $p_6$, the variance about that new mean to 0.800. Finally, large rings are more often cut by the image edge. If a regular ring of diameter $D=d/\sin(\pi/n)$ is counted with probability $(1-D/L)^2$, where $L$ is the image side, the apparent mean becomes 5.984 and the apparent variance 0.779, while $p_6$ stays at 0.450. The last three shifts are each below 2\% and smaller than the sampling error of one image; the strain penalty is comparable with it. The numerical output lists these values with the curve from $p_6=0.30$ to $0.90$.

\section*{Calculated quantities}
\begin{verbatim}
DIRECT ENTROPY MAXIMUM, sizes 3-10 (dimensionless)
entropy of trial and of maximum: 1.80680, 1.81754
lam2 from second differences: min 35.46228, max 35.46228
PERIODIC VORONOI NETWORK (not a silica model)
cells: 2000; mean size: 6.000000
mean ring-averaged interior angle: 116.855 degrees
p6: 0.2955; mu2: 1.8140; maximum-entropy mu2 at this p6: 1.8193
LIMITS AND ACCURACY (dimensionless)
lam2=0: p6 = 0.105469, mu2 = 12.0000
continuous-law correction coefficient: -0.7478
p6=0.99: excess mu2-(1-p6) = 1.0200e-07, eight-ring formula 1.0200e-07
largest error of 1/(2 pi p6^2), p6 0.30-0.66: 0.990 %
closest approach of closed forms: p6 = 0.6667, ratio 1.0743
equal-error switch: p6 = 0.7044, error of each form 4.08 %
p6     lam2      mu2      1/(2 pi p6^2)  1-p6
0.30    56.681   1.76538      1.76839      0.70
0.40   104.128   0.99357      0.99472      0.60
0.50   165.219   0.63860      0.63662      0.50
0.60   239.022   0.44611      0.44210      0.40
0.70   326.675   0.31336      0.32481      0.30
0.80   437.648   0.20273      0.24868      0.20
0.90   607.135   0.10022      0.19649      0.10
WORKED EXAMPLE
p6: 0.45; Si-Si distance: 0.31 nm; image side: 10.0 nm
hexagon area: 0.2497 nm^2; estimated rings: 401
lam1: 3.94140; lam2: 132.9961; q: 0.170300
ring-averaged interior angle: 118.692 degrees
p_3: 1.451e-05
p_4: 1.834e-02
p_5: 2.752e-01
p_6: 4.500e-01
p_7: 2.074e-01
p_8: 4.329e-02
p_9: 5.332e-03
p_10: 4.539e-04
mu2: 0.78524; 1/(2 pi p6^2): 0.78595
mu2 allowed by p6 alone, sizes 4-9: 0.550 to 3.300
NEGLECTED EFFECTS IN THE EXAMPLE
sampling standard deviations: p6 0.0248, mu2 0.0595
sampling scatter of 2 pi mu2 p6^2: 0.0883
edge loss: mean 5.9844, p6 0.4500, mu2 0.7787
coordination 2.99: mean size 6.0404, mu2 0.7996
prior factor 0.1 on sizes 3-4: mu2 0.7337
sizes limited to 4-9: mu2 0.7789
\end{verbatim}
